# Why a Ferroelectric Monolayer's Uniform Barrier Does Not Alone Fix Tc: a numerical check

```python
"""Result under test: a ferroelectric's uniform double-well barrier does not fix Tc.
Cells on a square lattice have u = P/P0 and, in units of the barrier E_b, energy
sum_i (u_i^2-1)^2 + (kappa/2) sum_neighbours (u_i-u_j)^2, kappa = J/E_b.
Every kappa has the same uniform well; k_B Tc = E_b f(kappa).
T denotes k_B temperature/E_b. Strip transfer matrices supply f(kappa);
Monte Carlo, exact Ising limits and direct lattice energies test it.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize
from scipy.sparse.linalg import LinearOperator, eigsh


def well(u):
    return (u * u - 1)**2


def site_grid(temp, stiffness):
    """Normalized one-cell probabilities with added energy stiffness*u^2/2."""
    edge = np.sqrt(1 + np.sqrt(45 * temp))
    u = np.linspace(-edge, edge, 1601)
    energy = well(u) + stiffness * u * u / 2
    p = np.exp(-(energy - energy.min()) / temp)
    return u, p / p.sum()


def mean_field_tc(kappa, neighbours=4):
    def excess(temp):
        u, p = site_grid(temp, neighbours * kappa)
        return neighbours * kappa * np.sum(p * u * u) / temp - 1
    return brentq(excess, 0.2 * kappa, 1.25 * neighbours * kappa)


def gauss_cells(temp, stiffness, n):
    """Gauss quadrature for a cell; n=2 means rigid Ising cells u=+-1."""
    if n == 2:
        return np.array([-1., 1.]), np.ones(2)
    u, p = site_grid(temp, stiffness)
    old, now, off = np.zeros_like(u), np.ones_like(u), []
    previous = 0.0
    for _ in range(n - 1):
        new = u * now - previous * old
        previous = np.sqrt(np.sum(p * new * new))
        off.append(previous)
        old, now = now, new / previous
    nodes, vectors = np.linalg.eigh(np.diag(off, 1) + np.diag(off, -1))
    return nodes, vectors[0]**2 * np.exp(stiffness * nodes**2 / (2 * temp))


def strip_gap(temp, ring_k, along_k, width, n):
    """Inverse correlation length along an infinite periodic strip."""
    x, mass = gauss_cells(temp, (ring_k + along_k) / 2, n)
    difference2 = (x[:, None] - x)**2
    along = np.exp(-along_k * difference2 / (2 * temp))
    ring = np.exp(-ring_k * difference2 / (4 * temp))
    half = np.ones((n,) * width)
    for j in range(width):
        shape = [1] * width
        shape[j] = n
        half = half * np.sqrt(mass).reshape(shape)
        shape[(j + 1) % width] = n
        half = half * ring.reshape(shape)
    half = half.ravel()
    half /= half.max()
    size = half.size

    def apply(vector):
        v = half * np.asarray(vector).ravel()
        for _ in range(width):
            v = (v.reshape(n, -1).T @ along).ravel()
        return half * v

    if size <= 100:
        matrix = np.array([apply(row) for row in np.eye(size)])
        values = np.linalg.eigvalsh((matrix + matrix.T) / 2)[-2:]
    else:
        start = np.random.default_rng(4).normal(size=size)
        operator = LinearOperator((size, size), matvec=apply, dtype=float)
        values = np.sort(eigsh(operator, k=2, which='LA', v0=start,
                               ncv=16, tol=1e-8, return_eigenvectors=False))
    return np.log(values[1] / values[0])


def strip_tc(kx, ky, width, n):
    average = (kx + ky) / 2
    guess = 4 * average if n == 2 else mean_field_tc(average)

    def mismatch(temp):
        gap = strip_gap(temp, kx, ky, width, n)
        if kx != ky:
            gap = np.sqrt(gap * strip_gap(temp, ky, kx, width, n))
        return width * gap - np.pi / 4
    return brentq(mismatch, 0.35 * guess, 1.05 * guess,
                  xtol=1e-6 * guess, rtol=1e-6)


def extrapolate(small, large, width):
    a, b = width**3, (width + 1)**3
    return (b * large - a * small) / (b - a)


def curie(kx, ky=None, n=8):
    ky = kx if ky is None else ky
    return extrapolate(strip_tc(kx, ky, 4, n), strip_tc(kx, ky, 5, n), 4)


def lattice_energy(u, kappa):
    return (well(u).sum() + kappa / 2 * sum(
        ((u - np.roll(u, 1, axis))**2).sum() for axis in (0, 1)))


def wall_energy(kappa):
    """Relaxed wall between u=-1 and u=+1, per cell along the wall."""
    place = np.arange(60) - 29.5
    start = np.tanh(place / max(np.sqrt(kappa / 2), 0.15))

    def value_gradient(u):
        bonds = np.diff(np.r_[-1., u, 1.])
        value = well(u).sum() + kappa * np.sum(bonds**2) / 2
        gradient = 4 * u * (u * u - 1) + kappa * (bonds[:-1] - bonds[1:])
        return value, gradient
    result = minimize(value_gradient, start, jac=True, method='BFGS',
                      options={'gtol': 1e-7, 'maxiter': 1000})
    assert np.max(np.abs(result.jac)) < 1e-5
    return result.fun


def monte_carlo(kappas, temps, size=16, copies=10, sweeps=2200, burn=400):
    rng = np.random.default_rng(72)
    k = np.array(kappas)[:, None, None, None]
    t = np.array(temps)[:, None, None, None]
    u = np.ones((len(kappas), copies, size, size))
    parity = np.indices((size, size)).sum(axis=0) % 2
    record = []
    for sweep in range(sweeps):
        for colour in (0, 1):
            sign = 1 if rng.random() < 0.5 else -1
            new = sign * u + 1.6 * (rng.random(u.shape) - 0.5)
            near = (np.roll(u, 1, 2) + np.roll(u, -1, 2)
                    + np.roll(u, 1, 3) + np.roll(u, -1, 3))
            change = (well(new) - well(u) + 2 * k * (new * new - u * u)
                      - k * near * (new - u))
            accept = rng.random(u.shape) < np.exp(np.minimum(0, -change / t))
            u = np.where(accept & (parity == colour), new, u)
        if sweep >= burn:
            record.append(u.mean(axis=(2, 3)))
    m = np.array(record)
    m2, m4 = (m**2).mean(axis=(0, 2)), (m**4).mean(axis=(0, 2))
    return np.abs(m).mean(axis=(0, 2)), 1 - m4 / (3 * m2**2)


# Uniform reversal and the full spectrum, obtained from the lattice energy.
path = np.linspace(-1, 1, 101)
barriers = []
for kappa in (0.2, 3.0):
    barriers.append(max(lattice_energy(np.full((4, 4), x), kappa)
                        for x in path) / 16)
    h, basis = 1e-3, np.eye(16).reshape(16, 4, 4)
    base = np.ones((4, 4))
    hessian = np.array([[sum(s * r * lattice_energy(base + h * (s*a + r*b), kappa)
                             for s in (-1, 1) for r in (-1, 1)) / (4*h*h)
                         for b in basis] for a in basis])
    q = 2 * np.pi * np.arange(4) / 4
    formula = 8 + 2*kappa*(2 - np.cos(q[:, None]) - np.cos(q))
    assert np.allclose(np.linalg.eigvalsh(hessian), np.sort(formula.ravel()),
                       atol=2e-4)
assert np.allclose(barriers, 1)

# Scaling from polynomial coefficients, tested on a two-cell correlation.
A, B, D, physical_temp = 2.4, 0.7, 0.5, 1.3
scale_p, scale_e = np.sqrt(A / B), A*A / (4*B)
p = np.linspace(-6, 6, 601)
local = -A*p*p/2 + B*p**4/4
energy = local[:, None] + local + D*(p[:, None] - p)**2/2
weight = np.exp(-(energy - energy.min()) / physical_temp)
direct = np.sum(weight*p[:, None]*p) / weight.sum() / scale_p**2
v = np.linspace(-3.5, 3.5, 701)
reduced = well(v)[:, None] + well(v) + D*scale_p**2/scale_e*(v[:, None]-v)**2/2
weight = np.exp(-reduced * scale_e / physical_temp)
assert abs(direct - np.sum(weight*v[:, None]*v)/weight.sum()) < 1e-7

# Domain walls in both limits, and loss of the reversed well.
assert abs((2*0.02 - wall_energy(0.02)) / 0.02**2 - 0.5) < 0.03
assert abs(wall_energy(20.) / (4/3*np.sqrt(40)) - 1) < 0.02
fine = np.linspace(-1.5, 1.5, 6001)
minima = []
for kappa in (0.24, 0.26):
    frozen = well(fine) + 2*kappa*(fine - 1)**2
    minima.append(np.sum((frozen[1:-1] < frozen[:-2])
                         & (frozen[1:-1] < frozen[2:])))
assert minima == [2, 1]

# Exact Ising results test both the strip method and the narrow-well limit.
ising_exact = 2 / np.log(1 + np.sqrt(2))
ising_strip = curie(1., n=2)
assert abs(ising_strip / ising_exact - 1) < 0.003
small_ratios = [curie(k, n=6) / k for k in (0.01, 0.02)]
small_limit = 2*small_ratios[0] - small_ratios[1]
assert abs(small_limit / ising_exact - 1) < 0.005
aniso_exact = brentq(lambda t: np.sinh(3/t)*np.sinh(1/t)-1, 1, 4)
aniso_strip = curie(1.5, 0.5, n=2)
assert abs(aniso_strip / aniso_exact - 1) < 0.015

# Worked example: rough round inputs, energies in meV.
barrier = 60.
couplings = np.array([5., 10., 20., 40., 180.])
kappas = couplings / barrier
kelvin = barrier * 1e-3 * const.e / const.k
tc, mf, width_shift, node_shift = [], [], [], []
for kappa in kappas:
    t3, t4, t5 = [strip_tc(kappa, kappa, w, 8) for w in (3, 4, 5)]
    final = extrapolate(t4, t5, 4)
    tc.append(final)
    mf.append(mean_field_tc(kappa))
    width_shift.append(final / extrapolate(t3, t4, 3) - 1)
    node_shift.append(strip_tc(kappa, kappa, 4, 12) / t4 - 1)
tc, mf = np.array(tc), np.array(mf)
assert np.all(np.diff(tc) > 0) and tc[3] / tc[0] > 3
assert np.all(mf > tc) and tc[-1] > 1
assert np.max(np.abs(width_shift)) < 0.03
assert np.max(np.abs(node_shift)) < 0.003

# Monte Carlo brackets Tc and compares two couplings at one temperature.
room = 300 / kelvin
chosen = [1, 3, 4]
mc_k = [kappas[i] for i in chosen for _ in (0, 1)] + [kappas[1], kappas[2]]
mc_t = [factor*tc[i] for i in chosen for factor in (0.9, 1.1)] + [room, room]
polarization, binder = monte_carlo(mc_k, mc_t)
for i in range(3):
    assert binder[2*i] > 0.61 > binder[2*i + 1]
assert polarization[-2] < 0.45 and polarization[-1] > 0.6

# Same total coupling distributed unequally, and neglected effects.
aniso_tc = curie(15/barrier, 5/barrier, n=6)
assert aniso_tc < tc[1]
six_ratio = mean_field_tc(kappas[1], 6) / mf[1]
cell, dipole = 0.4e-9, 0.01e-9 * const.e
radius = 300
xy = np.arange(-radius, radius + 1)
r2 = xy[:, None]**2 + xy**2
inside = (r2 > 0) & (r2 <= radius**2)
dipole_sum = np.sum(r2[inside]**-1.5) + 2*np.pi/radius
beta = mp.mpf(4)**(-1.5) * (mp.zeta(1.5, 0.25) - mp.zeta(1.5, 0.75))
assert abs(dipole_sum - float(4*mp.zeta(1.5)*beta)) < 1e-3
dipole_mev = dipole**2/(4*np.pi*const.epsilon_0*cell**3)/const.e*1000
far_ratio = dipole_mev*(dipole_sum - 4)/(4*couplings[1])
mass, displacement = 79*const.atomic_mass, 0.1e-9
curvature = (8*barrier + 4*couplings[1])*1e-3*const.e
omega = np.sqrt(curvature/(mass*displacement**2))
half_x = const.hbar*omega/(2*const.k*tc[1]*kelvin)
quantum = half_x/np.tanh(half_x) - 1
action = quad(lambda u: displacement*np.sqrt(
    2*mass*barrier*1e-3*const.e*well(u))/const.hbar, -1, 1)[0]

print(f"Uniform barrier: {barrier:.1f} meV per cell")
print(f"Direct barrier/E_b, kappa 0.2 and 3: {barriers[0]:.4f}, {barriers[1]:.4f}")
print(f"Cell length: {cell*1e9:.2f} nm")
print(f"Cell dipole: {dipole/const.e*1e9:.3f} e nm")
print(f"Sheet polarization: {dipole/cell**2*1e12:.2f} pC/m")
for i, coupling in enumerate(couplings):
    print(f"J={coupling:.0f} meV: kappa={kappas[i]:.4f}, kTc/E_b={tc[i]:.4f}")
    print(f"  Tc={tc[i]*kelvin:.1f} K; kTc={tc[i]*barrier:.2f} meV")
    print(f"  mean-field Tc={mf[i]*kelvin:.1f} K")
    print(f"  wall energy={wall_energy(kappas[i])*barrier:.2f} meV per cell")
    print(f"  width shift={100*width_shift[i]:.3f}%; node shift={100*node_shift[i]:.4f}%")
print(f"J=10 meV, barrier 120 meV: Tc={2*kelvin*tc[0]:.1f} K")
print(f"Ising kTc/J: exact {ising_exact:.5f}, strip {ising_strip:.5f}")
print(f"Continuous-cell small-kappa limit kTc/J: {small_limit:.5f}")
print(f"3:1 Ising kTc/mean J: exact {aniso_exact:.5f}, strip {aniso_strip:.5f}")
print(f"Couplings 15 and 5 meV: Tc={aniso_tc*kelvin:.1f} K")
for i, index in enumerate(chosen):
    print(f"Binder J={couplings[index]:.0f} meV, 0.9/1.1 Tc: "
          f"{binder[2*i]:.3f}/{binder[2*i+1]:.3f}")
print(f"300 K mean |P|/P0, 16x16: J=10 {polarization[-2]:.3f}, J=20 {polarization[-1]:.3f}")
print(f"Neighbour dipole energy: {dipole_mev:.3f} meV")
print(f"Far dipole sum/(4J), J=10 meV: {far_ratio:.3f}")
print(f"Mean-field Tc ratio, six/four neighbours: {six_ratio:.3f}")
print(f"Rough moving mass: {mass/const.atomic_mass:.0f} u")
print(f"Rough displacement to a well: {displacement*1e9:.2f} nm")
print(f"Local vibration quantum, J=10 meV: {const.hbar*omega/const.e*1000:.2f} meV")
print(f"Quantum increase of local variance at Tc: {100*quantum:.2f}%")
print(f"One-cell tunnelling action/hbar: {action:.1f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Uniform barrier: 60.0 meV per cell
Direct barrier/E_b, kappa 0.2 and 3: 1.0000, 1.0000
Cell length: 0.40 nm
Cell dipole: 0.010 e nm
Sheet polarization: 10.01 pC/m
J=5 meV: kappa=0.0833, kTc/E_b=0.1677
  Tc=116.8 K; kTc=10.06 meV
  mean-field Tc=189.8 K
  wall energy=9.79 meV per cell
  width shift=-0.000%; node shift=0.0000%
J=10 meV: kappa=0.1667, kTc/E_b=0.2940
  Tc=204.7 K; kTc=17.64 meV
  mean-field Tc=323.1 K
  wall energy=19.18 meV per cell
  width shift=0.005%; node shift=0.0000%
J=20 meV: kappa=0.3333, kTc/E_b=0.4879
  Tc=339.7 K; kTc=29.27 meV
  mean-field Tc=541.7 K
  wall energy=36.81 meV per cell
  width shift=0.011%; node shift=0.0000%
J=40 meV: kappa=0.6667, kTc/E_b=0.7948
  Tc=553.4 K; kTc=47.69 meV
  mean-field Tc=920.9 K
  wall energy=67.79 meV per cell
  width shift=0.006%; node shift=0.0002%
J=180 meV: kappa=3.0000, kTc/E_b=2.3877
  Tc=1662.5 K; kTc=143.26 meV
  mean-field Tc=3239.1 K
  wall energy=190.32 meV per cell
  width shift=-0.247%; node shift=0.0073%
J=10 meV, barrier 120 meV: Tc=233.5 K
Ising kTc/J: exact 2.26919, strip 2.27026
Continuous-cell small-kappa limit kTc/J: 2.27057
3:1 Ising kTc/mean J: exact 2.07809, strip 2.07610
Couplings 15 and 5 meV: Tc=190.6 K
Binder J=10 meV, 0.9/1.1 Tc: 0.661/0.370
Binder J=40 meV, 0.9/1.1 Tc: 0.659/0.387
Binder J=180 meV, 0.9/1.1 Tc: 0.641/0.465
300 K mean |P|/P0, 16x16: J=10 0.108, J=20 0.816
Neighbour dipole energy: 2.250 meV
Far dipole sum/(4J), J=10 meV: 0.283
Mean-field Tc ratio, six/four neighbours: 1.352
Rough moving mass: 79 u
Rough displacement to a well: 0.10 nm
Local vibration quantum, J=10 meV: 5.25 meV
Quantum increase of local variance at Tc: 0.74%
One-cell tunnelling action/hbar: 63.5
ALL CHECKS PASSED
```
